# Poole-Frenkel lowering for an aluminium acceptor in 4H-SiC: test program

```python
"""Poole-Frenkel lowering for an aluminium acceptor in 4H-SiC.

Result under test: a hole bound to a negative ion in a dielectric eps and a
uniform field F has its lowest escape pass at distance r_s = 1/sqrt(eps F),
lowered by Delta = 2 sqrt(F/eps) (atomic units). At 1 MV/cm Delta is
comparable to the zero-field ionization energy E_I.
Program units: eV, angstrom, V/angstrom. coulomb = e^2/(4 pi eps0).
Material inputs are rough typical values. The hydrogenic hole used to size
quantum effects has its mass fitted to E_I; it has no central-cell potential.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvals
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

e = const.e
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e10       # eV angstrom
hbar2_over_me = const.hbar**2 / const.m_e / e * 1e20     # eV angstrom^2
rydberg = const.value("Rydberg constant times hc in eV")
MV_PER_CM = 1e8 * 1e-10                                # V/angstrom

eps_perp, eps_par, eps_fast = 9.7, 10.0, 6.6
E_I, E_low, E_high = 0.20, 0.18, 0.24
F = 1.0 * MV_PER_CM
temperature = 300.0
kT = const.k * temperature / e
doping_cm3 = 1e17
breakdown_MV_cm = 3.0
K = coulomb / eps_perp


def lowering(field, eps):
    return 2 * np.sqrt(coulomb * field / eps)


def numerical_pass(field, strength, cosine=1.0):
    """Highest potential energy met along a ray: (distance, energy)."""
    def negative_energy(log_r):
        r = np.exp(log_r)
        return strength / r + field * r * cosine
    found = minimize_scalar(negative_energy, bounds=(-2, 12),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


# Classical pass: formula against direct search
delta = lowering(F, eps_perp)
r_s = np.sqrt(K / F)
r_num, U_num = numerical_pass(F, K)
assert abs(r_num / r_s - 1) < 1e-5
assert abs(-U_num / delta - 1) < 1e-9


def U(x, z):
    return -K / np.hypot(x, z) - F * z


step = 0.01
curv_z = (U(0, r_s + step) - 2 * U(0, r_s) + U(0, r_s - step)) / step**2
curv_x = (U(step, r_s) - 2 * U(0, r_s) + U(-step, r_s)) / step**2
assert curv_z < 0 < curv_x
# All escape paths cross this sphere; its lowest point must be the pass
polar = np.linspace(0, np.pi, 20001)
sphere = U(r_s * np.sin(polar), r_s * np.cos(polar))
assert np.argmin(sphere) == 0 and abs(sphere.min() - U_num) < 1e-9

F_c = E_I**2 / (4 * K)
F_c_num = brentq(lambda f: numerical_pass(f, K)[1] + E_I, 1e-4, 0.1)
assert abs(F_c_num / F_c - 1) < 1e-7
ratio = delta / E_I
ratio_low, ratio_high = delta / E_high, delta / E_low
assert 0.5 < ratio_low and ratio_high < 2 and ratio > 1

# Uniaxial dielectric: field equation, enclosed charge, both directions
X, Y, Z = sp.symbols("x y z", real=True)
a, c = sp.symbols("a c", positive=True)
phi = 1 / sp.sqrt(a * c * (X**2 + Y**2) + a**2 * Z**2)
divergence = a * (sp.diff(phi, X, 2) + sp.diff(phi, Y, 2))
divergence += c * sp.diff(phi, Z, 2)
assert sp.simplify(divergence) == 0
radial_D = -(a * X * sp.diff(phi, X) + a * Y * sp.diff(phi, Y)
             + c * Z * sp.diff(phi, Z))
D_function = sp.lambdify((X, Y, Z, a, c), radial_D, "numpy")
node, weight = np.polynomial.legendre.leggauss(60)
D_values = D_function(np.sqrt(1 - node**2), 0.0, node, eps_perp, eps_par)
assert abs(0.5 * np.sum(weight * D_values) - 1) < 1e-10
phi_function = sp.lambdify((X, Y, Z, a, c), phi, "numpy")


def tensor_lowering(direction):
    def negative_energy(r):
        point = r * np.array(direction)
        return coulomb * phi_function(*point, eps_perp, eps_par) + F * r
    return minimize_scalar(negative_energy, bounds=(1, 100),
                           method="bounded", options={"xatol": 1e-8}).fun


delta_plane = lowering(F, np.sqrt(eps_perp * eps_par))
assert abs(tensor_lowering((0.0, 0.0, 1.0)) - delta) < 1e-9
assert abs(tensor_lowering((1.0, 0.0, 0.0)) - delta_plane) < 1e-9
delta_fast = lowering(F, eps_fast)

# Angular mean of the classical thermal factor at a low field
F_weak = 0.1 * MV_PER_CM
delta_weak = lowering(F_weak, eps_perp)
b = delta_weak / kT
factor_axis = np.exp(b)
factor_mean = 0.5 + (1 + (b - 1) * np.exp(b)) / b**2
cosines = (node + 1) / 2
rates = [np.exp(-numerical_pass(F_weak, K, q)[1] / kT) for q in cosines]
factor_num = 0.5 + 0.5 * np.sum(weight / 2 * np.array(rates))
assert abs(factor_num / factor_mean - 1) < 1e-3


def resonance(field, n_radial=24, l_max=11, angle=0.4):
    """Complex energy of the hydrogen ground state in a field (scaled units).

    Coordinates are rotated by r -> r exp(i angle); Laguerre basis.
    """
    x, w = roots_laguerre(64)
    size = n_radial * (l_max + 1)
    H = np.zeros((size, size), complex)
    rot = np.exp(1j * angle)
    previous = None
    for l in range(l_max + 1):
        p, dp = [], []
        for n in range(n_radial):
            norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 3)))
            lag = eval_genlaguerre(n, 2 * l + 2, x)
            dlag = -eval_genlaguerre(n - 1, 2 * l + 3, x) if n else 0 * x
            p.append(norm * x**(l + 1) * lag)
            dp.append(norm * ((l + 1) * x**l * lag + x**(l + 1) * dlag))
        p, dp = np.array(p), np.array(dp)
        slope = dp - p / 2
        kinetic = 2 * ((slope * w) @ slope.T
                       + l * (l + 1) * (p * w / x**2) @ p.T)
        attraction = 2 * (p * w / x) @ p.T
        block = slice(l * n_radial, (l + 1) * n_radial)
        H[block, block] = kinetic / rot**2 - attraction / rot
        if l:
            before = slice((l - 1) * n_radial, l * n_radial)
            angular = l / np.sqrt((2 * l - 1) * (2 * l + 1))
            dipole = 0.5 * angular * (previous * w * x) @ p.T
            H[before, block] = -field * rot * dipole
            H[block, before] = -field * rot * dipole.T
        previous = p
    energies = eigvals(H)
    guess = -0.5 - 2.25 * field**2 - 0.5j * field**2
    return energies[np.argmin(abs(energies - guess))]


# Independent weak-field limits: level shift and tunnelling width
weak = resonance(0.02, angle=0.3)
series = -0.5 - 9 / 4 * 0.02**2 - 3555 / 64 * 0.02**4
assert abs(weak.real - series) < 1e-6
f_test = 0.04
width_test = -2 * resonance(f_test, angle=0.3).imag
width_limit = 4 / f_test * np.exp(-2 / (3 * f_test))
width_limit *= 1 - 107 * f_test / 12
assert abs(width_test / width_limit - 1) < 0.15


def scaled_field(field, binding):
    return field * K / (4 * binding**2)


def lifetime_fs(width_eV):
    return const.hbar / e / width_eV * 1e15


f_scaled = scaled_field(F, E_I)
state = resonance(f_scaled)
small_basis = resonance(f_scaled, n_radial=18, l_max=8)
other_angle = resonance(f_scaled, angle=0.5)
width = -2 * state.imag * 2 * E_I
basis_shift = abs(small_basis.imag / state.imag - 1)
angle_shift = abs(other_angle.imag / state.imag - 1)
assert width > 0 and basis_shift < 0.01 and angle_shift < 0.01
stark = (state.real + 0.5) * 2 * E_I
deep = resonance(scaled_field(F, E_high))
width_deep = -2 * deep.imag * 2 * E_high
half = resonance(scaled_field(0.5 * F, E_I), angle=0.3)
width_half = -2 * half.imag * 2 * E_I
assert width_deep > 0 and width_half > 0

mass = E_I * eps_perp**2 / rydberg
radius = K / (2 * E_I)
assert abs(hbar2_over_me / (mass * K) / radius - 1) < 1e-6


def transverse_energy(z, m_t, h):
    """Lowest energy of sideways motion at height z above the ion."""
    count = int(round(100 / h))
    rho = (np.arange(count) + 0.5) * h
    t = hbar2_over_me / (2 * m_t * h**2)
    diagonal = 2 * t - K / np.hypot(rho, z)
    edge = np.arange(1, count) * h
    off = -t * edge / np.sqrt(rho[:-1] * rho[1:])
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def confined_top(m_t, h=0.2):
    found = minimize_scalar(
        lambda z: F * z - transverse_energy(z, m_t, h),
        bounds=(0.2 * r_s, 3 * r_s), method="bounded",
        options={"xatol": 1e-3})
    return -found.fun


# Heavy-mass limit must give the harmonic zero-point energy at the pass
heavy = 1000 * mass
zero_point = np.sqrt(hbar2_over_me / heavy * curv_x)
lift = transverse_energy(r_s, heavy, 0.1) + K / r_s
assert abs(lift / zero_point - 1) < 0.03
top = confined_top(mass)
top_fine = confined_top(mass, 0.1)
grid_shift = abs(top_fine - top)
assert grid_shift < 1e-3
top_light, top_heavy = confined_top(mass / 2), confined_top(2 * mass)
level = -E_I + stark

# Uniformity of the field near one acceptor
density = doping_cm3 * 1e-24
depletion = eps_par * F / (4 * np.pi * coulomb * density)
spacing = density**(-1 / 3)
neighbour = K / spacing**2 / MV_PER_CM
assert r_s / depletion < 0.01 and neighbour < 0.05


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("field F", F / MV_PER_CM, "MV/cm")
show("ionization energy E_I, rough", E_I, "eV")
show("permittivity across c, rough", eps_perp)
show("permittivity along c, rough", eps_par)
show("Coulomb constant e^2/(4 pi eps0)", coulomb, "eV angstrom", 5)
show("force on hole at F", F, "eV/angstrom")
show("distance of pass r_s", r_s, "angstrom")
show("Poole-Frenkel lowering Delta", delta, "eV")
show("ratio Delta/E_I", ratio, "", 3)
show("classical barrier E_I - Delta", E_I - delta, "eV", 3)
show("field where classical barrier vanishes", F_c / MV_PER_CM, "MV/cm", 3)
show("E_I range, low end", E_low, "eV")
show("E_I range, high end", E_high, "eV")
show("Delta/E_I at low end of E_I", ratio_high, "", 3)
show("Delta/E_I at high end of E_I", ratio_low, "", 3)
show("Delta for field in basal plane", delta_plane, "eV")
show("high-frequency permittivity, rough", eps_fast)
show("Delta with high-frequency permittivity", delta_fast, "eV", 3)
show("temperature", temperature, "K")
show("thermal energy kT", kT, "eV")
show("invalid rate factor exp(Delta/kT) at F", np.exp(delta / kT), "", 3)
show("factor that removes all of E_I", np.exp(E_I / kT), "", 3)
show("low comparison field", F_weak / MV_PER_CM, "MV/cm")
show("Delta at low field", delta_weak, "eV", 3)
show("classical on-axis rate factor at low field", factor_axis, "", 3)
show("classical angular mean rate factor at low field", factor_mean, "", 3)
show("fitted hydrogenic hole mass", mass, "electron masses", 3)
show("hydrogenic orbit radius", radius, "angstrom", 3)
show("field in hydrogenic units", f_scaled, "", 3)
show("level shift in field", stark, "eV", 3)
show("tunnelling width", width, "eV", 3)
show("lifetime at F", lifetime_fs(width), "fs", 3)
show("relative width shift, smaller basis", basis_shift, "", 2)
show("relative width shift, other angle", angle_shift, "", 2)
show("lifetime at F, high end of E_I", lifetime_fs(width_deep), "fs", 3)
show("lifetime at half of F", lifetime_fs(width_half), "fs", 3)
show("shifted level", level, "eV", 3)
show("pass energy with sideways confinement", top, "eV", 3)
show("confined pass minus shifted level", top - level, "eV", 2)
show("same, half transverse mass", top_light - level, "eV", 2)
show("same, double transverse mass", top_heavy - level, "eV", 2)
show("pass shift on halving grid step", grid_shift, "eV", 2)
show("doping", doping_cm3, "cm^-3")
show("depletion width with peak field F", depletion, "angstrom", 3)
show("relative field change over r_s", r_s / depletion, "", 2)
show("mean acceptor spacing", spacing, "angstrom", 3)
show("field of one ion at mean spacing", neighbour, "MV/cm", 2)
show("breakdown field, rough", breakdown_MV_cm, "MV/cm")
show("F / breakdown field", F / MV_PER_CM / breakdown_MV_cm, "", 2)
print("done: every assertion held")
```

It prints:

```
field F: 1 MV/cm
ionization energy E_I, rough: 0.2 eV
permittivity across c, rough: 9.7
permittivity along c, rough: 10
Coulomb constant e^2/(4 pi eps0): 14.4 eV angstrom
force on hole at F: 0.01 eV/angstrom
distance of pass r_s: 12.18 angstrom
Poole-Frenkel lowering Delta: 0.2437 eV
ratio Delta/E_I: 1.22
classical barrier E_I - Delta: -0.0437 eV
field where classical barrier vanishes: 0.674 MV/cm
E_I range, low end: 0.18 eV
E_I range, high end: 0.24 eV
Delta/E_I at low end of E_I: 1.35
Delta/E_I at high end of E_I: 1.02
Delta for field in basal plane: 0.2418 eV
high-frequency permittivity, rough: 6.6
Delta with high-frequency permittivity: 0.295 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
invalid rate factor exp(Delta/kT) at F: 1.24e+04
factor that removes all of E_I: 2.29e+03
low comparison field: 0.1 MV/cm
Delta at low field: 0.0771 eV
classical on-axis rate factor at low field: 19.7
classical angular mean rate factor at low field: 5
fitted hydrogenic hole mass: 1.38 electron masses
hydrogenic orbit radius: 3.71 angstrom
field in hydrogenic units: 0.0928
level shift in field: -0.00952 eV
tunnelling width: 0.0041 eV
lifetime at F: 161 fs
relative width shift, smaller basis: 9.4e-06
relative width shift, other angle: 1e-10
lifetime at F, high end of E_I: 1.43e+03 fs
lifetime at half of F: 5.33e+04 fs
shifted level: -0.21 eV
pass energy with sideways confinement: -0.182 eV
confined pass minus shifted level: 0.027 eV
same, half transverse mass: 0.05 eV
same, double transverse mass: 0.01 eV
pass shift on halving grid step: 3.5e-06 eV
doping: 1e+17 cm^-3
depletion width with peak field F: 5.53e+03 angstrom
relative field change over r_s: 0.0022
mean acceptor spacing: 215 angstrom
field of one ion at mean spacing: 0.0032 MV/cm
breakdown field, rough: 3 MV/cm
F / breakdown field: 0.33
done: every assertion held
```
